# Correlation and basis-set errors in the bond length of N2: a program that tests the result

```python
"""Bond length of N2: correlation lengthens it, the basis sequence shortens it.

Result under test: if curve B replaces curve A, the minimum moves by
    R_B - R_A = -g/k - c*g**2/(2*k**3) + ...
where g, k, c are the first three derivatives of E_B at R_A.  Correlation gives
g < 0 (longer bond), a larger basis in the sequence used gives g > 0 (shorter).
Method and basis errors cancel only where they have opposite signs.
R: internuclear distance in angstrom.  E: energy in hartree.  The 1s orbitals
are frozen in all correlated calculations.  Curves are polynomials in R - 1.10.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, mp, cc, lib

lib.num_threads(1)
BOHR = physical_constants["Bohr radius"][0] * 1e10
HARTREE = physical_constants["Hartree energy"][0]
CENTER = 1.10
GRID = np.array([1.05, 1.075, 1.10, 1.125, 1.15])
WIDE_GRID = np.array([1.07, 1.105, 1.14, 1.175, 1.21])
METHODS = ["HF", "MP2", "CCSD", "CCSD(T)"]
BASES = ["6-31G", "cc-pVDZ", "cc-pVTZ", "cc-pVQZ"]


def mean_field(basis, distance, fitted=False):
    mol = gto.M(atom=f"N 0 0 0; N 0 0 {distance}", basis=basis, verbose=0)
    mf = scf.RHF(mol)
    if fitted:
        mf = mf.density_fit()
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


def coupled_cluster(mf):
    solver = cc.CCSD(mf, frozen=2)
    solver.conv_tol = 1e-8
    solver.kernel()
    assert solver.converged
    return solver


def energy_curves(basis, grid=GRID, with_cc=False, fitted=False):
    energies = {}
    for distance in grid:
        mf = mean_field(basis, distance, fitted)
        perturbation = mp.MP2(mf, frozen=2).run()
        values = {"HF": mf.e_tot,
                  "MP2": mf.e_tot + float(perturbation.e_corr)}
        if with_cc:
            solver = coupled_cluster(mf)
            values["CCSD"] = mf.e_tot + float(solver.e_corr)
            values["CCSD(T)"] = values["CCSD"] + float(solver.ccsd_t())
        for method, value in values.items():
            energies.setdefault(method, []).append(value)
    result = {}
    for method, values in energies.items():
        values = np.array(values)
        fit = np.polyfit(grid - CENTER, values - values[0], len(grid) - 1)
        result[method] = np.poly1d(fit) + values[0]
    return result


def bond_length(curve):
    roots = curve.deriv().roots
    real = roots[np.abs(roots.imag) < 1e-9].real
    minima = [x for x in real if curve.deriv(2)(x) > 0 and -0.05 < x < 0.11]
    assert len(minima) == 1
    return CENTER + minima[0]


def shift_series(new_curve, old_length):
    x = old_length - CENTER
    g, k, c = (new_curve.deriv(n)(x) for n in (1, 2, 3))
    return g, k, -g / k, -g / k - c * g**2 / (2 * k**3)


# Energy curves; the largest basis uses density fitting for HF and MP2.
curves = {
    "6-31G": energy_curves("6-31g", WIDE_GRID, with_cc=True),
    "cc-pVDZ": energy_curves("cc-pvdz", with_cc=True),
    "cc-pVTZ": energy_curves("cc-pvtz", with_cc=True),
    "cc-pVQZ": energy_curves("cc-pvqz", fitted=True),
}
dz, tz, qz = (curves[b] for b in BASES[1:])
corr = {b: curves[b]["MP2"] - curves[b]["HF"] for b in BASES}
limit = {"HF": qz["HF"],
         "MP2": qz["HF"] + (64 * corr["cc-pVQZ"] - 27 * corr["cc-pVTZ"]) / 37}
for method in ("CCSD", "CCSD(T)"):
    beyond_mp2 = tz[method] - tz["MP2"]
    qz[method] = qz["MP2"] + beyond_mp2
    limit[method] = limit["MP2"] + beyond_mp2
length = {(m, b): bond_length(curves[b][m]) for m in METHODS for b in BASES}
limit_length = {m: bond_length(limit[m]) for m in METHODS}
reference = limit_length["CCSD(T)"]
assert all(length[m, b] < GRID[-1] for m in METHODS for b in BASES[1:])

print("N2 bond lengths in angstrom, frozen core")
print("basis      " + "".join(f"{m:>10s}" for m in METHODS))
for b in BASES:
    print(f"{b:11s}" + "".join(f"{length[m, b]:10.4f}" for m in METHODS))
print("limit      " + "".join(f"{limit_length[m]:10.4f}" for m in METHODS))
print("CCSD and CCSD(T) in cc-pVQZ and at the limit: additive estimates")

# Signs of the two effects.
for b in BASES:
    assert all(length[m, b] > length["HF", b] for m in METHODS[1:])
    assert length["CCSD(T)", b] > length["CCSD", b]
    if b != "6-31G":
        assert length["MP2", b] > length["CCSD(T)", b]
for m in METHODS:
    assert all(np.diff([length[m, b] for b in BASES]) < 0)

# Interpolated minima against analytic nuclear gradients.
worst = 0.0
for m in ("HF", "MP2", "CCSD"):
    mf = mean_field("cc-pvdz", length[m, "cc-pVDZ"])
    if m == "HF":
        solver = mf
    elif m == "MP2":
        solver = mp.MP2(mf, frozen=2).run()
    else:
        solver = coupled_cluster(mf)
    slope = solver.nuc_grad_method().kernel()[1, 2] / BOHR
    stiffness = dz[m].deriv(2)(length[m, "cc-pVDZ"] - CENTER)
    worst = max(worst, abs(slope / stiffness))
assert worst < 1e-4
print(f"largest length error from analytic gradients: {worst:.1e} angstrom")

# Displacement of the minimum predicted from derivatives at the old minimum.
cases = [("HF -> CCSD(T), cc-pVTZ", length["HF", "cc-pVTZ"], 0.08),
         ("cc-pVDZ -> cc-pVTZ, CCSD(T)", length["CCSD(T)", "cc-pVDZ"], 0.03)]
for label, old, tolerance in cases:
    g, k, first, second = shift_series(tz["CCSD(T)"], old)
    actual = length["CCSD(T)", "cc-pVTZ"] - old
    # The tolerance covers the omitted third-order term of the series.
    assert abs(second / actual - 1) < tolerance
    assert g * actual < 0
    print(label)
    print(f"  slope g = {g:.5f} hartree/angstrom, k = {k:.4f} hartree/angstrom^2")
    print(f"  shift: first order {first:.5f}, second {second:.5f},"
          f" actual {actual:.5f} angstrom")

# What accompanies the growth of correlation on stretching.
gaps, weights = [], []
for distance in (GRID[0], GRID[-1]):
    mf = mean_field("cc-pvdz", distance)
    levels = mf.mo_energy
    valence = levels[2:7]
    pair = int(np.argmin(np.diff(valence)))
    assert valence[pair + 1] - valence[pair] < 1e-5
    assert levels[8] - levels[7] < 1e-5
    gaps.append(levels[7] - valence[pair])
    t2 = mp.MP2(mf, frozen=2).run().t2
    weights.append(np.sum(t2 * (2 * t2 - t2.transpose(0, 1, 3, 2))))
assert gaps[1] < gaps[0] and weights[1] > weights[0]
print(f"pi-pi* gap, cc-pVDZ, R = {GRID[0]:.2f} and {GRID[-1]:.2f} angstrom:"
      f" {gaps[0]:.4f}, {gaps[1]:.4f} hartree")
print(f"MP2 doubles weight at the same R: {weights[0]:.4f}, {weights[1]:.4f}"
      " (no unit)")

# Role of d functions: none in the HF atom, strong in the molecule.
atom_energy = []
for basis in ("6-31g", "6-31g*"):
    atom = gto.M(atom="N 0 0 0", basis=basis, spin=3, verbose=0)
    atom_mf = scf.UHF(atom)
    atom_mf.conv_tol = 1e-10
    atom_mf.kernel()
    assert atom_mf.converged
    atom_energy.append(atom_mf.e_tot)
polarized = energy_curves("6-31g*")["HF"]
d_effect = polarized - curves["6-31G"]["HF"]
assert abs(atom_energy[1] - atom_energy[0]) < 1e-7
assert d_effect(0.0) < -0.01 and d_effect.deriv()(0.0) > 0
assert bond_length(polarized) < length["HF", "6-31G"]
print(f"HF energy change from d functions, N atom:"
      f" {abs(atom_energy[1] - atom_energy[0]):.1e} hartree (magnitude)")
print(f"HF energy change from d functions, N2 at {CENTER:.2f} angstrom:"
      f" {d_effect(0.0):.5f} hartree")
print(f"HF/6-31G(d) bond length: {bond_length(polarized):.4f} angstrom")

# Diffuse functions do not follow the shortening rule.
diffuse = bond_length(energy_curves("aug-cc-pvdz")["MP2"])
assert diffuse > length["MP2", "cc-pVDZ"]
print(f"MP2/aug-cc-pVDZ bond length: {diffuse:.4f} angstrom")

# Reliability of density fitting, additivity and extrapolation.
fitted_dz = energy_curves("cc-pvdz", fitted=True)
fit_error = max(abs(bond_length(fitted_dz[m]) - length[m, "cc-pVDZ"])
                for m in ("HF", "MP2"))
assert fit_error < 3e-4
additive = bond_length(tz["MP2"] + dz["CCSD(T)"] - dz["MP2"])
additive_error = additive - length["CCSD(T)", "cc-pVTZ"]
assert abs(additive_error) < 0.002
small_limit = qz["HF"] + (27 * corr["cc-pVTZ"] - 8 * corr["cc-pVDZ"]) / 19
limit_change = bond_length(small_limit) - limit_length["MP2"]
assert abs(limit_change) < 0.003
print(f"density-fitting length error: {fit_error:.1e} angstrom")
print(f"additivity error, CCSD(T)/cc-pVTZ: {additive_error:.5f} angstrom")
print(f"MP2 limit from DZ,TZ minus from TZ,QZ: {limit_change:.5f} angstrom")

# Split of each error and search for cancellation.
print("errors in angstrom:      method     basis     total")
total, opposite, cancelling = {}, [], []
for m in METHODS:
    for b in BASES:
        method_error = limit_length[m] - reference
        basis_error = length[m, b] - limit_length[m]
        total[m, b] = length[m, b] - reference
        print(f"{m + '/' + b:21s}{method_error:10.4f}{basis_error:10.4f}"
              f"{total[m, b]:10.4f}")
        if method_error * basis_error < 0:
            opposite.append((m, b))
            larger = max(abs(method_error), abs(basis_error))
            if abs(total[m, b]) < 0.5 * larger:
                cancelling.append((m, b))
best = min(opposite, key=lambda pair: abs(total[pair]))
assert best == ("CCSD", "cc-pVTZ") and best in cancelling
assert all(m != "MP2" for m, b in opposite)
assert abs(total["CCSD", "cc-pVQZ"]) > abs(total["CCSD", "cc-pVTZ"])
print("cancelling pairs: " + ", ".join(m + "/" + b for m, b in cancelling))
print("closest cancellation: " + "/".join(best))

# A good length does not imply a good force constant.
def force_constant(curve):
    return curve.deriv(2)(bond_length(curve) - CENTER) * HARTREE / 1e-20


k_reference = force_constant(limit["CCSD(T)"])
k_hf = force_constant(curves["6-31G"]["HF"])
k_ccsd = force_constant(tz["CCSD"])
length_fraction = abs(total["HF", "6-31G"]) / reference
assert abs(k_hf / k_reference - 1) > max(0.10, 5 * length_fraction)
print(f"force constant, reference: {k_reference:.0f} N/m")
print(f"force constant, HF/6-31G: {k_hf:.0f} N/m")
print(f"force constant, CCSD/cc-pVTZ: {k_ccsd:.0f} N/m")
print("all tests passed")
```

Printed output:

```
N2 bond lengths in angstrom, frozen core
basis              HF       MP2      CCSD   CCSD(T)
6-31G          1.0891    1.1543    1.1281    1.1334
cc-pVDZ        1.0773    1.1299    1.1128    1.1189
cc-pVTZ        1.0671    1.1136    1.0967    1.1038
cc-pVQZ        1.0656    1.1103    1.0938    1.1007
limit          1.0656    1.1091    1.0927    1.0996
CCSD and CCSD(T) in cc-pVQZ and at the limit: additive estimates
largest length error from analytic gradients: 7.0e-06 angstrom
HF -> CCSD(T), cc-pVTZ
  slope g = -0.21840 hartree/angstrom, k = 6.7674 hartree/angstrom^2
  shift: first order 0.03227, second 0.03588, actual 0.03664 angstrom
cc-pVDZ -> cc-pVTZ, CCSD(T)
  slope g = 0.07473 hartree/angstrom, k = 4.6510 hartree/angstrom^2
  shift: first order -0.01607, second -0.01510, actual -0.01518 angstrom
pi-pi* gap, cc-pVDZ, R = 1.05 and 1.15 angstrom: 0.8311, 0.7357 hartree
MP2 doubles weight at the same R: 0.0969, 0.1203 (no unit)
HF energy change from d functions, N atom: 0.0e+00 hartree (magnitude)
HF energy change from d functions, N2 at 1.10 angstrom: -0.07393 hartree
HF/6-31G(d) bond length: 1.0781 angstrom
MP2/aug-cc-pVDZ bond length: 1.1318 angstrom
density-fitting length error: 5.2e-05 angstrom
additivity error, CCSD(T)/cc-pVTZ: -0.00000 angstrom
MP2 limit from DZ,TZ minus from TZ,QZ: 0.00034 angstrom
errors in angstrom:      method     basis     total
HF/6-31G                -0.0340    0.0235   -0.0105
HF/cc-pVDZ              -0.0340    0.0117   -0.0223
HF/cc-pVTZ              -0.0340    0.0015   -0.0325
HF/cc-pVQZ              -0.0340    0.0000   -0.0340
MP2/6-31G                0.0095    0.0452    0.0547
MP2/cc-pVDZ              0.0095    0.0208    0.0302
MP2/cc-pVTZ              0.0095    0.0045    0.0140
MP2/cc-pVQZ              0.0095    0.0012    0.0107
CCSD/6-31G              -0.0069    0.0354    0.0284
CCSD/cc-pVDZ            -0.0069    0.0201    0.0132
CCSD/cc-pVTZ            -0.0069    0.0040   -0.0029
CCSD/cc-pVQZ            -0.0069    0.0010   -0.0059
CCSD(T)/6-31G            0.0000    0.0337    0.0337
CCSD(T)/cc-pVDZ          0.0000    0.0193    0.0193
CCSD(T)/cc-pVTZ          0.0000    0.0041    0.0041
CCSD(T)/cc-pVQZ          0.0000    0.0011    0.0011
cancelling pairs: HF/6-31G, CCSD/cc-pVTZ
closest cancellation: CCSD/cc-pVTZ
force constant, reference: 2297 N/m
force constant, HF/6-31G: 2919 N/m
force constant, CCSD/cc-pVTZ: 2424 N/m
all tests passed
```
